# Band splitting in a binary alloy by coherent-potential iteration: a numerical check

```python
"""Single-site coherent-potential approximation (CPA), equal binary alloy.

Result under test: with site energies +delta/2 and -delta/2 (probability 1/2
each) and a semicircular band of half-bandwidth D, the self-energy loop has one
retarded solution, and its spectrum splits into two bands when delta > D.
Symbols: T = D^2/4, z = complex energy, sigma = self-energy,
green = mean local Green function, x = 1/green + sigma = z - T*green.
All energies are in eV, densities of states in 1/eV per site.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid

D = 6.0
T = D**2 / 4
DELTA_REAL, DELTA_BELOW, DELTA_SPLIT = 1.0, 5.0, 9.0
rng = np.random.default_rng(7)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def band_green(w):
    """Local Green function of the pure semicircular band, Im w > 0."""
    return 2 / (w + np.sqrt(w - D + 0j) * np.sqrt(w + D + 0j))


def cpa_step(x, z, delta):
    mean_green = 0.5 / (x - delta / 2) + 0.5 / (x + delta / 2)
    sigma = x - 1 / mean_green
    green = band_green(z - sigma)
    return z - T * green, sigma, green


def cpa_loop(z, delta, x=None):
    """Iterate from sigma = 0 (or a given x) until x stops changing."""
    z = np.asarray(z, dtype=complex)
    x = z - T * band_green(z) if x is None else x
    for count in range(1, 100001):
        x_new, sigma, green = cpa_step(x, z, delta)
        change = np.max(np.abs(x_new - x))
        x = x_new
        if change < 1e-12:
            return x, sigma, green, count
    raise RuntimeError("CPA loop did not converge")


def cubic_roots(z, delta):
    a2 = delta**2 / 4
    return np.roots([1, -z, T - a2, z * a2])


def real_axis_dos(energies, delta):
    return np.array([max(cubic_roots(e, delta).imag.max(), 0) / (np.pi * T)
                     for e in np.atleast_1d(energies)])


def band_edges(delta):
    """Inner and outer edges of the upper band, for delta > D."""
    a2 = delta**2 / 4
    root = np.sqrt(T**2 + 8 * a2 * T)
    x = np.sqrt(np.array([2 * a2 + T - root, 2 * a2 + T + root]) / 2)
    return x + T * x / (x**2 - a2)


def centre_rate(delta):
    return delta**2 / (2 * D**2 - delta**2) if delta < D else D**2 / delta**2


def measured_rate(delta):
    z = 1e-12j
    x, old_change = z - T * band_green(z), None
    while True:
        x_new = cpa_step(x, z, delta)[0]
        change = abs(x_new - x)
        if change < 1e-4:
            return change / old_change
        x, old_change = x_new, change


# Pure-band function against quadrature of the semicircle
theta = NODES * np.pi / 2
for w in (1 + 2j, -4 + 1j, 8 + 0.5j):
    direct = np.sum(WEIGHTS * np.cos(theta)**2 / (w - D * np.sin(theta)))
    assert abs(direct - band_green(w)) < 1e-10
    assert abs(1 / direct - w + T * direct) < 1e-9

# Converged loop: zero mean scattering, and the unique upper-half-plane root
for delta in (DELTA_REAL, DELTA_BELOW, D, DELTA_SPLIT):
    for z in (0.3 + 0.05j, 2 + 0.1j, -5 + 0.02j, 9 + 0.05j):
        x, sigma, green, _ = cpa_loop(z, delta)
        scatter = [(e - sigma) / (1 - (e - sigma) * green)
                   for e in (delta / 2, -delta / 2)]
        assert abs(sum(scatter)) < 1e-7
        roots = cubic_roots(z, delta)
        upper = roots[roots.imag > 1e-9]
        assert len(upper) == 1 and abs(upper[0] - x) < 1e-8
        other_start = rng.normal() * 5 + 1j * rng.uniform(0.1, 20)
        assert abs(cpa_loop(z, delta, other_start)[0] - x) < 1e-8

# Guaranteed contraction of the loop
a2 = DELTA_SPLIT**2 / 4
for eta in (0.5, 2.0, 6.0):
    p, q = (rng.normal(0, 6, 4000) + 1j * (eta + rng.exponential(4, 4000))
            for _ in range(2))
    z = rng.normal(0, 6, 4000) + 1j * eta
    p1, q1 = (cpa_step(v, z, DELTA_SPLIT)[0] for v in (p, q))
    before = abs(p - q) / np.sqrt(p.imag * q.imag)
    after = abs(p1 - q1) / np.sqrt(p1.imag * q1.imag)
    bound = T / (T + eta**2) * a2 / (a2 + eta**2)
    assert np.all(after <= bound * before + 1e-12)
    if eta == 2.0:
        contraction_bound, contraction_seen = bound, np.max(after / before)

# Density of states at the band centre on both sides of the threshold
for ratio in (0.5, 0.9, 0.99, 1.01, 1.1, 1.5):
    green = cpa_loop(1e-6j, ratio * D)[2]
    expected = 2 * np.sqrt(max(1 - ratio**2, 0)) / (np.pi * D)
    assert abs(-green.imag / np.pi - expected) < 1e-5

# Level width at the band centre
width = -2 * cpa_loop(1e-9j, DELTA_REAL)[1].imag
assert abs(width - DELTA_REAL**2 / np.sqrt(D**2 - DELTA_REAL**2)) < 1e-7

# Convergence factors, and the slow decay at the threshold
for delta in (DELTA_REAL, DELTA_BELOW, DELTA_SPLIT):
    assert abs(measured_rate(delta) / centre_rate(delta) - 1) < 2e-3
x = 0j - T * band_green(0j)
STEPS = 5000
for _ in range(STEPS):
    x = cpa_step(x, 0j, D)[0]
threshold_x, threshold_law = abs(x), np.sqrt(T / (2 * STEPS))
assert abs(threshold_x / threshold_law - 1) < 1e-2

# Edges seen by the loop itself, weight and second moment of the split bands
inner, outer = band_edges(DELTA_SPLIT)
probe = np.array([inner - 0.05, inner + 0.05, outer - 0.05, outer + 0.05])
seen = -cpa_loop(probe + 1e-4j, DELTA_SPLIT)[2].imag / np.pi
assert seen[0] < 1e-4 and seen[3] < 1e-4 and min(seen[1], seen[2]) > 5e-3
half = (outer - inner) / 2
energy = (outer + inner) / 2 + half * np.sin(theta)
measure = WEIGHTS * np.pi / 2 * half * np.cos(theta)
dos = real_axis_dos(energy, DELTA_SPLIT)
upper_weight = np.sum(measure * dos)
second_moment = 2 * np.sum(measure * dos * energy**2)
assert abs(upper_weight - 0.5) < 1e-5
assert abs(second_moment - T - a2) < 1e-3

# Laws near and at the threshold
near = 1.01 * D
gap_near = 2 * band_edges(near)[0]
gap_law = 2 * D / (3 * np.sqrt(3)) * ((near / D)**2 - 1)**1.5
assert abs(gap_near / gap_law - 1) < 0.03
cube_law = np.sqrt(3) * 1e-4**(1 / 3) / (2 * np.pi * T**(2 / 3))
assert abs(real_axis_dos(1e-4, D)[0] / cube_law - 1) < 5e-3

# Random-hopping matrices: diagonalization against the CPA distribution
SIZE = 1200
noise = rng.normal(size=(SIZE, SIZE))
hopping = (noise + noise.T) * np.sqrt(T / (2 * SIZE))
signs = np.repeat([1.0, -1.0], SIZE // 2)
grid = np.linspace(-11, 11, 1101)
matrix_deviation = {}
for delta in (DELTA_BELOW, DELTA_SPLIT):
    levels = np.linalg.eigvalsh(hopping + np.diag(signs * delta / 2))
    counted = np.searchsorted(levels, grid) / SIZE
    predicted = cumulative_trapezoid(real_axis_dos(grid, delta), grid, initial=0)
    matrix_deviation[delta] = np.max(abs(counted - predicted))
    assert matrix_deviation[delta] < 0.006
matrix_inner, matrix_outer = np.min(abs(levels)), np.max(abs(levels))
assert abs(matrix_inner - inner) < 0.25 and abs(matrix_outer - outer) < 0.25


def diamond_levels(cells, delta, separated=False):
    """One orbital per site, periodic diamond supercell, hopping D/4."""
    side = 4 * cells
    fcc = ((0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0))
    sites = [(4 * i + f[0] + s, 4 * j + f[1] + s, 4 * k + f[2] + s)
             for i in range(cells) for j in range(cells) for k in range(cells)
             for f in fcc for s in (0, 1)]
    index = {tuple(c % side for c in r): n for n, r in enumerate(sites)}
    h = np.zeros((len(sites), len(sites)))
    for r in sites[::2]:
        for b in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
            m, n = index[r], index[tuple((c + e) % side for c, e in zip(r, b))]
            h[m, n] = h[n, m] = D / 4
    assert np.allclose(h.sum(axis=1), D)
    assert abs(np.sum(h**2) / len(sites) - T) < 1e-9
    if separated:
        species = np.where(np.array(sites)[:, 0] < side / 2, 1.0, -1.0)
    else:
        species = rng.permutation(np.repeat([1.0, -1.0], len(sites) // 2))
    return np.linalg.eigvalsh(h + np.diag(species * delta / 2))


# Diamond lattice: sure gap beyond 2D, pure regions put levels in the CPA gap
assert np.min(abs(diamond_levels(3, 13.0))) >= 13.0 / 2 - D - 1e-9
pure_region_levels = np.sum(abs(diamond_levels(4, DELTA_SPLIT, True)) < inner)
assert pure_region_levels > 0
lattice_split = diamond_levels(6, DELTA_SPLIT)
lattice_in_gap = np.mean(abs(lattice_split) < inner)
lattice_real = np.mean(abs(diamond_levels(6, DELTA_REAL)) < 2)
cpa_real = np.sum(2 * WEIGHTS * real_axis_dos(2 * NODES, DELTA_REAL))


def hopping_spread_dos(z, delta, t_aa, t_bb):
    """Random-hopping alloy whose squared hopping depends on the species."""
    g_a = g_b = band_green(z)
    for _ in range(3000):
        n_a = 1 / (z - delta / 2 - (t_aa * g_a + T * g_b) / 2)
        n_b = 1 / (z + delta / 2 - (T * g_a + t_bb * g_b) / 2)
        change = max(np.max(abs(n_a - g_a)), np.max(abs(n_b - g_b)))
        g_a, g_b = (g_a + n_a) / 2, (g_b + n_b) / 2
    assert change < 1e-9
    return -(g_a + g_b).imag / (2 * np.pi)


# Size of the neglected hopping spread for rough pure-crystal bond lengths;
# bonds in the alloy relax toward each other, which makes the spread smaller
BOND_GE, BOND_SN = 0.245, 0.281
bond_mean = (BOND_GE + BOND_SN) / 2
axis = np.linspace(-10, 10, 801)
z_axis = axis + 0.01j
site_only = -cpa_loop(z_axis, DELTA_REAL)[2].imag / np.pi
assert np.max(abs(hopping_spread_dos(z_axis, DELTA_REAL, T, T) - site_only)) < 1e-7
with_spread = hopping_spread_dos(z_axis, DELTA_REAL, T * (bond_mean / BOND_GE)**4,
                                 T * (bond_mean / BOND_SN)**4)
pure = -band_green(z_axis).imag / np.pi
moved_site = trapezoid(abs(site_only - pure), axis) / 2
moved_hopping = trapezoid(abs(with_spread - site_only), axis) / 2
thermal = constants.k * 300 / constants.e
SPIN_ORBIT_SN, S_P_SEPARATION = 0.8, 7.0

print(f"half-bandwidth D = {D:.1f} eV, T = D^2/4 = {T:.2f} eV^2")
print(f"rough Ge-Sn site difference = {DELTA_REAL:.1f} eV, ratio to D = {DELTA_REAL/D:.3f}")
print("band centre, eta = 0.001 eV: delta (eV), DOS (1/eV), steps, limiting rate")
for delta in (DELTA_REAL, DELTA_BELOW, D, DELTA_SPLIT):
    _, _, green, count = cpa_loop(1e-3j, delta)
    print(f"  {delta:.1f}  {-green.imag/np.pi:.5f}  {count}  {centre_rate(delta):.4f}")
print("measured rates for delta = 1, 5, 9 eV:",
      *(f"{measured_rate(d):.4f}" for d in (DELTA_REAL, DELTA_BELOW, DELTA_SPLIT)))
print("loop at z = 0.001i eV: n, Im x (eV) for delta = 5 and 9 eV")
track = [1e-3j - T * band_green(1e-3j)] * 2
for n in range(6):
    print(f"  {n}  {track[0].imag:.5f}  {track[1].imag:.5f}")
    track = [cpa_step(v, 1e-3j, d)[0]
             for v, d in zip(track, (DELTA_BELOW, DELTA_SPLIT))]
print(f"threshold, step {STEPS}: |x| = {threshold_x:.5f} eV, law {threshold_law:.5f} eV")
print(f"contraction at eta = 2 eV, delta = 9 eV: bound {contraction_bound:.4f}, "
      f"largest seen {contraction_seen:.4f}")
print("DOS (1/eV) at energy (eV) for delta = 1, 5, 6, 9 eV")
for e in (0.0, 1.0, 2.0, 4.0, 6.0, 8.0):
    print(f"  {e:.1f}", *(f"{real_axis_dos(e, d)[0]:.5f}"
                          for d in (DELTA_REAL, DELTA_BELOW, D, DELTA_SPLIT)))
print(f"semicircle level width at centre, delta = 1 eV: {width:.4f} eV")
print(f"semicircle lifetime hbar/width: {constants.hbar/constants.e/width*1e15:.2f} fs")
print(f"delta = 9 eV: inner edge {inner:.4f} eV, outer edge {outer:.4f} eV")
print(f"delta = 9 eV: CPA gap {2*inner:.4f} eV, upper-band weight {upper_weight:.5f}")
print(f"delta = 9 eV: second moment {second_moment:.4f} eV^2")
print(f"delta = {near:.2f} eV: gap {gap_near:.5f} eV, threshold law {gap_law:.5f} eV")
print(f"random matrix, {SIZE} sites, delta = 9 eV: inner {matrix_inner:.3f} eV, "
      f"outer {matrix_outer:.3f} eV")
print("largest deviation of counted fraction, delta = 5 and 9 eV:",
      *(f"{v:.5f}" for v in matrix_deviation.values()))
print(f"diamond supercell, {len(lattice_split)} sites, delta = 9 eV: "
      f"fraction of levels in CPA gap {lattice_in_gap:.5f}")
print(f"same supercell: smallest |E| {np.min(abs(lattice_split)):.4f} eV")
print(f"separated 512-site supercell: levels in CPA gap {pure_region_levels}")
print(f"fraction of states with |E| < 2 eV, delta = 1 eV: semicircle CPA {cpa_real:.4f}, "
      f"diamond {lattice_real:.4f}")
print(f"rough pure-crystal bond lengths: Ge {BOND_GE:.3f} nm, Sn {BOND_SN:.3f} nm")
print(f"hopping relative to mean bond: Ge {(bond_mean/BOND_GE)**2:.3f}, "
      f"Sn {(bond_mean/BOND_SN)**2:.3f}")
print(f"fraction of DOS moved: site disorder {moved_site:.4f}, "
      f"hopping spread {moved_hopping:.4f}")
print(f"rough Sn spin-orbit splitting {SPIN_ORBIT_SN:.1f} eV, "
      f"ratio to D {SPIN_ORBIT_SN/D:.3f}")
print(f"rough s-p separation {S_P_SEPARATION:.1f} eV, ratio to D {S_P_SEPARATION/D:.2f}")
print(f"thermal energy at 300 K: {thermal:.4f} eV, ratio to semicircle level width {thermal/width:.3f}")
print("tests ok")
```

Output:

```
half-bandwidth D = 6.0 eV, T = D^2/4 = 9.00 eV^2
rough Ge-Sn site difference = 1.0 eV, ratio to D = 0.167
band centre, eta = 0.001 eV: delta (eV), DOS (1/eV), steps, limiting rate
  1.0  0.10460  7  0.0141
  5.0  0.05867  43  0.5319
  6.0  0.00733  1493  1.0000
  9.0  0.00003  36  0.4444
measured rates for delta = 1, 5, 9 eV: 0.0141 0.5318 0.4444
loop at z = 0.001i eV: n, Im x (eV) for delta = 5 and 9 eV
  0  3.00050  3.00050
  1  2.13481  1.14161
  2  1.87497  0.49462
  3  1.76594  0.21966
  4  1.71418  0.09852
  5  1.68821  0.04478
threshold, step 5000: |x| = 0.03001 eV, law 0.03000 eV
contraction at eta = 2 eV, delta = 9 eV: bound 0.5781, largest seen 0.2009
DOS (1/eV) at energy (eV) for delta = 1, 5, 6, 9 eV
  0.0 0.10462 0.05865 0.00000 0.00000
  1.0 0.10320 0.07185 0.06190 0.01624
  2.0 0.09883 0.07941 0.07412 0.05374
  4.0 0.07890 0.07907 0.07898 0.07516
  6.0 0.01703 0.05865 0.06433 0.07447
  8.0 0.00000 0.00000 0.00000 0.05261
semicircle level width at centre, delta = 1 eV: 0.1690 eV
semicircle lifetime hbar/width: 3.89 fs
delta = 9 eV: inner edge 0.9168 eV, outer edge 9.1466 eV
delta = 9 eV: CPA gap 1.8335 eV, upper-band weight 0.50000
delta = 9 eV: second moment 29.2500 eV^2
delta = 6.06 eV: gap 0.00649 eV, threshold law 0.00658 eV
random matrix, 1200 sites, delta = 9 eV: inner 0.922 eV, outer 9.205 eV
largest deviation of counted fraction, delta = 5 and 9 eV: 0.00264 0.00267
diamond supercell, 1728 sites, delta = 9 eV: fraction of levels in CPA gap 0.00810
same supercell: smallest |E| 0.4552 eV
separated 512-site supercell: levels in CPA gap 58
fraction of states with |E| < 2 eV, delta = 1 eV: semicircle CPA 0.4109, diamond 0.3235
rough pure-crystal bond lengths: Ge 0.245 nm, Sn 0.281 nm
hopping relative to mean bond: Ge 1.152, Sn 0.876
fraction of DOS moved: site disorder 0.0087, hopping spread 0.0201
rough Sn spin-orbit splitting 0.8 eV, ratio to D 0.133
rough s-p separation 7.0 eV, ratio to D 1.17
thermal energy at 300 K: 0.0259 eV, ratio to semicircle level width 0.153
tests ok
```
